**Seebeck voltage of a nondegenerate bar: the chemical potential counts once**

The program tests V = (k/e)(r+1)(Th − Tc) − Δμ_c/e for a nondegenerate, uniformly doped n-type bar without current, with a parabolic band of constant mass. V is minus the electrochemical potential over e, μ_c is the chemical potential measured from the band edge, r is the exponent in relaxation time ~ energy^r, and Tc and Th are the end temperatures. A three-dimensional momentum sum with finite-difference gradients finds the zero-current field, and the program asserts that it agrees with the formula for three values of r and for one set of anisotropic masses. It also asserts that an isothermal bar with graded doping has a built-in potential but no voltage, and that the Peltier heat gives the undoubled Seebeck coefficient. A Poisson solution asserts that a drift of the band edge leaves V unchanged and that the effect of contact band bending on V halves when the bar is twice as long. For the SrTiO3 model bar between 300 and 320 K the output shows 14.1 mV, of which 1.7 mV is electrostatic and 12.4 mV chemical. Counting the chemical part twice gives 26.5 mV and inflates the matched-load power by a factor of 3.5. The remaining lines size neglected effects; the ratio ħ/(τkT) is about 1.5 if the density-of-states mass of all bands together is taken as the transport mass, and larger with the lighter mass of a single band, so the Boltzmann value of S is a model value in this material.

## Program and output

```python
# Result under test: for a nondegenerate, uniformly doped n-type bar with a
# parabolic band of constant mass and without current,
#   V = (k/e)(r+1)(Th-Tc) - (change of mu_c)/e,   S = -(k/e)(r+5/2-eta),
# where V = -(electrochemical potential)/e is what a voltmeter reads.
# The Boltzmann S already holds the chemical part; adding it again is wrong.
# Symbols: phi electrostatic potential, mu_c chemical potential from the
# band edge, eta = mu_c/kT, r exponent in relaxation time ~ energy^r,
# Tc and Th end temperatures. All differences are hot end minus cold end.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq, minimize_scalar

k, e, h, hbar = const.k, const.e, const.h, const.hbar
m0, eps0 = const.m_e, const.epsilon_0

# Inputs: rough typical values for n-type SrTiO3, or round choices
T_cold, T_hot = 300.0, 320.0          # K
density = 1e24                        # m^-3
mass_dos = 5.0                        # electron masses, all bands together
r_main = 0.0
mobility = 6e-4                       # m^2/(V s)
kappa = 10.0                          # W/(m K)
length, area = 5e-3, 4e-6             # m, m^2
eps_r = 300.0
gap = 3.2                             # eV
edge_drift = 2e-4                     # V/K, trial drift of the band edge
S_lead = 2e-6                         # V/K, trial metal lead
sound_speed, phonon_path = 5e3, 2e-9  # m/s, m
mobility_power = 2.5                  # mobility ~ T^-2.5, rough
dT = T_hot - T_cold


def Nc(T):
    return 2 * (2 * np.pi * mass_dos * m0 * k * T / h**2) ** 1.5


def eta_neutral(T, n=density):
    return np.log(n / Nc(T))


def seebeck(T, r, n=density):
    return -(k / e) * (r + 2.5 - eta_neutral(T, n))


def bar_formula(r):
    """Electrostatic difference, chemical difference / e, meter voltage."""
    d_phi = (k / e) * (r + 1) * dT
    d_chem = (k / e) * (T_hot * eta_neutral(T_hot)
                        - T_cold * eta_neutral(T_cold))
    return d_phi, d_chem, d_phi - d_chem


class MomentumSum:
    """Boltzmann equation summed on a Cartesian momentum grid."""

    def __init__(self, masses, r):
        step = 0.25
        s = (np.arange(-36, 36) + 0.5) * step
        scale = [np.sqrt(m * m0 * k * T_cold) for m in masses]
        px = (s * scale[0])[:, None, None]
        py = (s * scale[1])[None, :, None]
        pz = (s * scale[2])[None, None, :]
        mx, my, mz = [m * m0 for m in masses]
        self.energy = px**2 / (2*mx) + py**2 / (2*my) + pz**2 / (2*mz)
        self.vx = px / mx
        self.tau = (self.energy / (k * T_cold)) ** r
        self.cell = np.prod(scale) * step**3
        self.dp = 1e-3 * scale[0]
        self.e_up = self.energy + ((px + self.dp)**2 - px**2) / (2*mx)
        self.e_down = self.energy + ((px - self.dp)**2 - px**2) / (2*mx)

    def states(self, T):
        return 2 / h**3 * np.exp(-self.energy / (k*T)).sum() * self.cell

    def f0(self, T, n):
        return n / self.states(T) * np.exp(-self.energy / (k*T))

    def slope_p(self, T, n):
        up = np.exp(-self.e_up / (k*T))
        down = np.exp(-self.e_down / (k*T))
        return n / self.states(T) * (up - down) / (2 * self.dp)

    def mu(self, T, n):
        return k * T * np.log(n / self.states(T))

    def open_circuit(self, T1, T2, n1, n2):
        """Integrate the zero-current field along a bar."""
        nodes, weights = np.polynomial.legendre.leggauss(4)
        small = 1e-3
        d_phi = 0.0
        for node, weight in zip((nodes + 1) / 2, weights / 2):
            def local(s):
                return T1 + (T2 - T1) * s, n1 * (n2 / n1) ** s
            df_dx = (self.f0(*local(node + small/2))
                     - self.f0(*local(node - small/2))) / small
            diffusion = (self.tau * self.vx**2 * df_dx).sum()
            drift = (self.tau * self.vx * self.slope_p(*local(node))).sum()
            d_phi += weight * (-diffusion / drift) / e
        d_chem = (self.mu(T2, n2) - self.mu(T1, n1)) / e
        return d_phi, d_chem, d_phi - d_chem

    def peltier_over_T(self, T, n):
        """Heat per charge carried by a field-driven isothermal current."""
        response = -self.tau * self.slope_p(T, n)
        flow = self.vx * response
        heat = ((self.energy - self.mu(T, n)) * flow).sum()
        return heat / (-e * flow.sum()) / T


# Test 1: bar voltage, its split, and the Peltier heat, for several r
isotropic = (mass_dos,) * 3
worst_bar, worst_peltier = 0.0, 0.0
for r in (-0.5, 0.0, 0.5):
    kinetic = MomentumSum(isotropic, r)
    numeric = np.array(kinetic.open_circuit(T_cold, T_hot, density, density))
    error = np.max(np.abs(numeric - np.array(bar_formula(r))))
    worst_bar = max(worst_bar, error)
    S_peltier = kinetic.peltier_over_T(T_cold, density)
    worst_peltier = max(worst_peltier, abs(S_peltier - seebeck(T_cold, r)))
    if r == r_main:
        S_peltier_main = S_peltier
        kinetic_voltage = numeric[2]
        # isothermal bar whose doping rises tenfold
        graded = kinetic.open_circuit(T_cold, T_cold, density, 10*density)
assert worst_bar < 2e-6           # V; grid error near zero momentum
assert worst_peltier < 1e-7       # V/K; same cause

# Test 2: the doubled coefficient fails the Peltier (Kelvin) relation
S_true = seebeck(T_cold, r_main)
chem_slope = (k / e) * (eta_neutral(T_cold) - 1.5)
step_T = 0.01
chem_numeric = (k / e) * ((T_cold+step_T) * eta_neutral(T_cold+step_T)
                          - (T_cold-step_T) * eta_neutral(T_cold-step_T)
                          ) / (2 * step_T)
assert abs(chem_slope - chem_numeric) < 1e-9
S_double = S_true + chem_slope
assert abs(S_double - S_peltier_main) > 0.5 * abs(S_true)

# Test 3: graded isothermal bar has built-in potential but no voltage
assert abs(graded[0] - k * T_cold / e * np.log(10)) < 2e-6
assert abs(graded[2]) < 2e-6

# Test 4: anisotropic masses with the same density-of-states mass
masses_aniso = (2.5, 5.0, 10.0)
aniso = MomentumSum(masses_aniso, r_main).open_circuit(
    T_cold, T_hot, density, density)
d_phi, d_chem, V = bar_formula(r_main)
assert abs(aniso[2] - V) < 2e-6


# Test 5: Poisson equation with contacts, lengths in Debye lengths
def poisson_bar(size, bend_cold, bend_hot, drift):
    """End-to-end phi and V; bends are shifts of eta at the contacts."""
    unit = k * T_cold / e

    def temp(x):
        return T_cold + dT * x / size

    def eta(x, u, v):
        return (u - v - drift*(temp(x)-T_cold)/unit) * T_cold / temp(x)

    def rhs(x, y):
        u, field, v = y
        local_eta = eta(x, u, v)
        charge = Nc(temp(x)) / density * np.exp(local_eta) - 1
        return np.vstack([field, charge,
                          (r_main + 2.5 - local_eta) * dT / size / T_cold])

    def ends(a, b):
        return np.array([
            a[2],
            eta(0.0, a[0], a[2]) - eta_neutral(T_cold) - bend_cold,
            eta(size, b[0], b[2]) - eta_neutral(T_hot) - bend_hot])

    x = np.linspace(0, size, int(10 * size) + 1)
    u = (eta_neutral(temp(x)) * temp(x) / T_cold
         + bend_cold * np.exp(-x) + bend_hot * np.exp(x - size))
    guess = np.vstack([u, np.gradient(u, x), np.zeros_like(x)])
    sol = solve_bvp(rhs, ends, x, guess, tol=1e-7, max_nodes=60000)
    assert sol.success
    return ((sol.y[0, -1] - sol.y[0, 0]) * unit,
            (sol.y[2, -1] - sol.y[2, 0]) * unit)


size_short = 200.0
bend_cold, bend_hot = 1.0, -3.0
flat = poisson_bar(size_short, 0.0, 0.0, 0.0)
drifted = poisson_bar(size_short, 0.0, 0.0, edge_drift)
bent = poisson_bar(size_short, bend_cold, bend_hot, 0.0)
bent_long = poisson_bar(2 * size_short, bend_cold, bend_hot, 0.0)
assert abs(flat[0] - d_phi) < 1e-6 and abs(flat[1] - V) < 1e-6
assert abs(drifted[1] - V) < 1e-6
assert abs(drifted[0] - d_phi - edge_drift * dT) < 1e-6
shift_short, shift_long = bent[1] - V, bent_long[1] - V
assert abs(shift_short) < 0.02 * V
assert 0.47 < shift_long / shift_short < 0.53
assert abs(bent[0] - flat[0]) > 3 * V
debye = np.sqrt(eps_r * eps0 * k * T_cold / (e**2 * density))
contact_shift = shift_long * 2 * size_short * debye / length


# Size of degeneracy: Fermi statistics at the same density
def fermi_seebeck(n, r):
    def occupation(x, eta):
        return 1 / (1 + np.exp(x - eta))

    def excess(eta):
        value = quad(lambda x: np.sqrt(x) * occupation(x, eta), 0, 60,
                     epsabs=1e-13, epsrel=1e-10, limit=200)[0]
        return np.log(2 / np.sqrt(np.pi) * value * Nc(T_cold) / n)
    eta = brentq(excess, -20, 5, xtol=1e-11)

    def moment(power):
        return quad(lambda x: x**power * occupation(x, eta)
                    * (1 - occupation(x, eta)), 0, 60,
                    epsabs=1e-13, epsrel=1e-10, limit=200)[0]
    return -(k / e) * (moment(r + 2.5) / moment(r + 1.5) - eta)


degeneracy_shift = fermi_seebeck(density, r_main) - S_true
dilute_shift = (fermi_seebeck(density / 10, r_main)
                - seebeck(T_cold, r_main, density / 10))
assert abs(degeneracy_shift) < 1e-6
assert abs(dilute_shift) < 0.2 * abs(degeneracy_shift)

# Power and efficiency, true and doubled
V_double = V - d_chem
sigma = e * density * mobility
resistance = length / (sigma * area)
power = V**2 / (4 * resistance)
best = minimize_scalar(lambda q: -V**2 * q / (q + resistance)**2,
                       bounds=(0.01*resistance, 100*resistance),
                       method="bounded")
assert abs(-best.fun / power - 1) < 1e-6
power_double = V_double**2 / (4 * resistance)
heat = kappa * area * dT / length
peltier_heat = abs(seebeck(T_hot, r_main)) * T_hot * V / (2 * resistance)
zT = S_true**2 * sigma * T_cold / kappa

# Sizes of other neglected effects
tau_drude = mobility * mass_dos * m0 / e
broadening = hbar / (tau_drude * k * T_cold)
free_path = np.sqrt(3 * k * T_cold / (mass_dos * m0)) * tau_drude
log_minority = (2 * np.log10(Nc(T_hot) / density)
                - gap * e / (k * T_hot) / np.log(10))
drag = sound_speed * phonon_path / (mobility * T_cold)
mean_rise = quad(lambda T: (T / T_cold)**mobility_power,
                 T_cold, T_hot)[0] / dT - 1

print(f"end temperatures: {T_cold:.0f} and {T_hot:.0f} K")
print(f"electron density: {density*1e-6:.1e} cm^-3")
print(f"density-of-states mass: {mass_dos:.1f} m0; r = {r_main:.1f}")
print(f"bar length, area: {length*1e3:.1f} mm, {area*1e6:.1f} mm^2")
print(f"k/e: {k/e*1e6:.3f} uV/K")
print(f"Nc at cold end: {Nc(T_cold)*1e-6:.4e} cm^-3")
print(f"eta cold, hot: {eta_neutral(T_cold):.4f}, {eta_neutral(T_hot):.4f}")
print(f"mu_c cold: {k*T_cold/e*eta_neutral(T_cold)*1e3:.3f} meV")
print(f"mu_c hot: {k*T_hot/e*eta_neutral(T_hot)*1e3:.3f} meV")
print(f"S at cold end: {S_true*1e6:.2f} uV/K")
print(f"S at hot end: {seebeck(T_hot, r_main)*1e6:.2f} uV/K")
print(f"(1/e) dmu_c/dT at cold end: {chem_slope*1e6:.2f} uV/K")
print(f"dphi/dT: {(k/e)*(r_main+1)*1e6:.2f} uV/K")
print(f"Peltier/T from heat current: {S_peltier_main*1e6:.2f} uV/K")
print(f"doubled S at cold end: {S_double*1e6:.2f} uV/K")
print(f"bar: electrostatic difference: {d_phi*1e3:.4f} mV")
print(f"bar: chemical difference / e: {d_chem*1e3:.4f} mV")
print(f"bar: meter voltage, formula: {V*1e3:.4f} mV")
print(f"bar: meter voltage, momentum sum: {kinetic_voltage*1e3:.4f} mV")
print(f"bar: doubled voltage: {V_double*1e3:.4f} mV")
print(f"largest bar error, all r: {worst_bar*1e6:.4f} uV")
print(f"largest Peltier/T error, all r: {worst_peltier*1e6:.4f} uV/K")
print(f"graded isothermal bar: phi difference: {graded[0]*1e3:.3f} mV")
print(f"graded bar: |meter voltage|: {abs(graded[2])*1e6:.4f} uV")
print(f"graded bar: adding rule predicts: {-graded[1]*1e3:.3f} mV")
print(f"Debye length: {debye*1e9:.2f} nm")
print(f"Poisson test bar: {size_short:.0f} Debye lengths")
print(f"Poisson flat: phi, V: {flat[0]*1e3:.4f}, {flat[1]*1e3:.4f} mV")
print(f"trial band-edge drift: {edge_drift*1e3:.2f} meV/K")
print(f"with drift: phi, V: {drifted[0]*1e3:.4f}, {drifted[1]*1e3:.4f} mV")
print(f"contact bends, cold and hot: {bend_cold:.0f}, {bend_hot:.0f} kT")
print(f"with bends: phi, V: {bent[0]*1e3:.3f}, {bent[1]*1e3:.4f} mV")
print(f"V shift by bends: {shift_short*1e6:.2f} uV")
print(f"V shift, bar twice as long: {shift_long*1e6:.2f} uV")
print(f"V shift scaled to the real bar: {contact_shift*1e6:.4f} uV")
print(f"mobility: {mobility*1e4:.1f} cm2/Vs; kappa: {kappa:.0f} W/(m K)")
print(f"conductivity: {sigma/100:.4f} S/cm")
print(f"bar resistance: {resistance:.3f} ohm")
print(f"matched power, true: {power*1e6:.3f} uW")
print(f"matched power, doubled V: {power_double*1e6:.3f} uW")
print(f"power ratio: {power_double/power:.3f}")
print(f"conducted heat: {heat:.4f} W")
print(f"efficiency, true: {power/heat:.3e}")
print(f"efficiency, doubled V: {power_double/heat:.3e}")
print(f"zT at cold end: {zT:.3e}")
print(f"Peltier heat / conducted heat: {peltier_heat/heat:.2e}")
print(f"degeneracy changes S by: {degeneracy_shift*1e6:.3f} uV/K")
print(f"r changed by 1/2 changes |S| by: {0.5*k/e*1e6:.2f} uV/K")
print(f"masses {masses_aniso}: V = {aniso[2]*1e3:.4f} mV")
print(f"log10(holes/electrons), gap {gap:.1f} eV: {log_minority:.1f}")
print(f"lead of {S_lead*1e6:.0f} uV/K adds: {S_lead*dT*1e6:.1f} uV")
print(f"drag scale, all loss to acoustic phonons: {drag*1e6:.0f} uV/K")
print(f"resistance rise from mobility ~ T^-2.5: {mean_rise*100:.1f} %")
print(f"hbar/(tau kT): {broadening:.2f}")
print(f"mean free path: {free_path*1e9:.2f} nm")
print("done: every assertion held")
```

Printed output:

```
end temperatures: 300 and 320 K
electron density: 1.0e+18 cm^-3
density-of-states mass: 5.0 m0; r = 0.0
bar length, area: 5.0 mm, 4.0 mm^2
k/e: 86.173 uV/K
Nc at cold end: 2.8056e+20 cm^-3
eta cold, hot: -5.6368, -5.7336
mu_c cold: -145.722 meV
mu_c hot: -158.107 meV
S at cold end: -701.17 uV/K
S at hot end: -709.52 uV/K
(1/e) dmu_c/dT at cold end: -615.00 uV/K
dphi/dT: 86.17 uV/K
Peltier/T from heat current: -701.17 uV/K
doubled S at cold end: -1316.18 uV/K
bar: electrostatic difference: 1.7235 mV
bar: chemical difference / e: -12.3843 mV
bar: meter voltage, formula: 14.1078 mV
bar: meter voltage, momentum sum: 14.1078 mV
bar: doubled voltage: 26.4921 mV
largest bar error, all r: 0.0317 uV
largest Peltier/T error, all r: 0.0017 uV/K
graded isothermal bar: phi difference: 59.526 mV
graded bar: |meter voltage|: 0.0132 uV
graded bar: adding rule predicts: -59.526 mV
Debye length: 20.70 nm
Poisson test bar: 200 Debye lengths
Poisson flat: phi, V: 1.7235, 14.1078 mV
trial band-edge drift: 0.20 meV/K
with drift: phi, V: 5.7235, 14.1078 mV
contact bends, cold and hot: 1, -3 kT
with bends: phi, V: -106.830, 14.1331 mV
V shift by bends: 25.34 uV
V shift, bar twice as long: 12.67 uV
V shift scaled to the real bar: 0.0210 uV
mobility: 6.0 cm2/Vs; kappa: 10 W/(m K)
conductivity: 0.9613 S/cm
bar resistance: 13.003 ohm
matched power, true: 3.827 uW
matched power, doubled V: 13.494 uW
power ratio: 3.526
conducted heat: 0.1600 W
efficiency, true: 2.392e-05
efficiency, doubled V: 8.433e-05
zT at cold end: 1.418e-03
Peltier heat / conducted heat: 7.70e-04
degeneracy changes S by: -0.027 uV/K
r changed by 1/2 changes |S| by: 43.09 uV/K
masses (2.5, 5.0, 10.0): V = 14.1078 mV
log10(holes/electrons), gap 3.2 eV: -45.4
lead of 2 uV/K adds: 40.0 uV
drag scale, all loss to acoustic phonons: 56 uV/K
resistance rise from mobility ~ T^-2.5: 8.6 %
hbar/(tau kT): 1.49
mean free path: 0.89 nm
done: every assertion held
```
